# Does a resistivity drop on heating prove rinse water contamination?: a program that tests the result

```python
"""Pure water loses resistivity on heating without any contamination.

Result under test: resistivity = 1/[F d sqrt(Kw) (uH + uOH)].
F: Faraday constant; d: density; Kw: ion product on the molality scale;
uH, uOH: mobilities of H+ and OH-. Molality is in mol/kg, mobility in
cm2/(V s), conductivity in S/cm and resistivity in ohm cm.
Material inputs are rough typical values. The pure-water model assumes a
closed line without carbon dioxide and an ideal dilute solution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R, NA, e, kB = const.R, const.N_A, const.e, const.k
F = NA * e
T25, T80 = const.convert_temperature([25.0, 80.0], "Celsius", "Kelvin")
pKw25, heat25, heat_capacity = 14.00, 55800.0, -200.0
density25, density80 = 0.997, 0.972       # kg/L
salt_molar_mass = 58.44                   # g/mol, NaCl
ions = {"H": (3.62e-3, 5.9e-3), "OH": (2.06e-3, 3.9e-3),
        "Na": (0.52e-3, 1.2e-3), "Cl": (0.79e-3, 1.7e-3),
        "HCO3": (0.46e-3, 1.1e-3)}


def ion_product(T, dcp=heat_capacity):
    return 10**(-pKw25) * np.exp(
        heat25/R*(1/T25 - 1/T)
        + dcp/R*(np.log(T/T25) + T25/T - 1))


def activation(ion):
    u25, u80 = ions[ion]
    return np.log(u80/u25)/(1/T25 - 1/T80)


def mobility(ion, T):
    return ions[ion][0]*np.exp(activation(ion)*(1/T25 - 1/T))


density_slope = np.log(density80/density25)/(T80 - T25)


def density(T):
    return density25*np.exp(density_slope*(T - T25))


def pure_resistivity(T, dcp=heat_capacity):
    c = density(T)*np.sqrt(ion_product(T, dcp))/1000  # mol/cm3
    return 1/(F*c*(mobility("H", T) + mobility("OH", T)))


def conductivity(T, salt=0.0, base=0.0, acid_product=0.0):
    """Solve charge balance; salt is NaCl, base is NaOH, in mol/kg."""
    K = ion_product(T)

    def charge(log_h):
        h = np.exp(log_h)
        return h + base - (K + acid_product)/h

    h = np.exp(brentq(charge, -30, -5))
    total = (h*mobility("H", T) + K/h*mobility("OH", T)
             + acid_product/h*mobility("HCO3", T)
             + (salt + base)*mobility("Na", T)
             + salt*mobility("Cl", T))
    return F*density(T)*total/1000


# Equilibrium from Gibbs minimisation and Kw from direct quadrature.
for T in (T25, T80):
    K = ion_product(T)

    def gibbs(y):
        xi = y*1e-7
        return 1e7*(2*xi*(np.log(xi) - 1) - xi*np.log(K))

    best = minimize_scalar(gibbs, bounds=(0.01, 100), method="bounded",
                           options={"xatol": 1e-8})
    assert abs(best.x*1e-7/np.sqrt(K) - 1) < 1e-4
    assert abs(pure_resistivity(T)*conductivity(T) - 1) < 1e-9
integral = quad(lambda T: (heat25 + heat_capacity*(T - T25))/(R*T*T),
                T25, T80)[0]
assert abs(np.log(ion_product(T80)/ion_product(T25)) - integral) < 1e-9

# Count ions crossing a plane while they drift and diffuse in 1 V/cm.
rng = np.random.default_rng(7)
count, duration = 400000, 20.0
count_ratios = []
for T in (T25, T80):
    number_density = NA*density(T)*np.sqrt(ion_product(T))/1000
    area = count/number_density           # column length is 1 cm
    current = 0.0
    for ion, sign in (("H", 1), ("OH", -1)):
        u = mobility(ion, T)
        start = rng.random(count)
        spread = np.sqrt(2*u*kB*T/e*duration)
        end = start + sign*u*duration + spread*rng.normal(size=count)
        net = np.sum((start < 0.5) & (end >= 0.5))
        net -= np.sum((start >= 0.5) & (end < 0.5))
        current += sign*e*net/duration
    count_ratios.append(current/area*pure_resistivity(T))
# Three percent allows for the finite number of random crossings.
assert max(abs(x - 1) for x in count_ratios) < 0.03

rho25, rho80 = pure_resistivity(T25), pure_resistivity(T80)
assert 17.3e6 < rho25 < 18.9e6            # known rough size
assert rho80 < rho25/5

# Counterfactuals: change only mobility, then only ion concentration.
c25 = density(T25)*np.sqrt(ion_product(T25))/1000
c80 = density(T80)*np.sqrt(ion_product(T80))/1000
u25 = mobility("H", T25) + mobility("OH", T25)
u80 = mobility("H", T80) + mobility("OH", T80)
only_mobility, only_number = 1/(F*c25*u80), 1/(F*c80*u25)
assert only_number < only_mobility < rho25


def temperature_coefficient(T):
    heat = heat25 + heat_capacity*(T - T25)
    pair = ("H", "OH")
    weighted = sum(mobility(i, T)*activation(i)/T**2 for i in pair)
    weighted /= sum(mobility(i, T) for i in pair)
    return -(heat/(2*R*T*T) + density_slope + weighted)


for T in (T25, T80):
    step = 0.01
    slope = -np.log(conductivity(T + step)/conductivity(T - step))/(2*step)
    assert abs(slope - temperature_coefficient(T)) < 1e-6

# Salt falsely inferred from a hot reading interpreted as a cold one.
salt_formula = (1/rho80 - 1/rho25)*1000/(
    F*density(T25)*(mobility("Na", T25) + mobility("Cl", T25)))
false_salt = brentq(lambda s: 1e6*(conductivity(T25, salt=s) - 1/rho80),
                    0, 1e-4, xtol=1e-15)
assert abs(false_salt/salt_formula - 1) < 1e-6
salty_hot = 1/conductivity(T80, salt=false_salt)
assert salty_hot < rho80
micrograms = salt_molar_mass*1e6
trace_salt = 10/micrograms
drops = [1 - 1/(pure_resistivity(T)*conductivity(T, salt=trace_salt))
         for T in (T25, T80)]
assert drops[0] > drops[1] > 0
thermal_salt = brentq(
    lambda s: 1e6*(conductivity(T80, salt=s) - conductivity(T80 + 1)),
    0, 1e-5, xtol=1e-16)
linear_salt = -temperature_coefficient(T80)/rho80*1000/(
    F*density(T80)*(mobility("Na", T80) + mobility("Cl", T80)))
assert abs(thermal_salt/linear_salt - 1) < 0.05

# A trace of strong base can lower the conductivity at 25 C.
uH, uOH, uNa = (mobility(i, T25) for i in ("H", "OH", "Na"))
base_ratio = 2*np.sqrt((uH - uNa)*(uOH + uNa))/(uH + uOH)
base_fit = minimize_scalar(
    lambda x: conductivity(T25, base=x*1e-7)*rho25,
    bounds=(0, 1), method="bounded", options={"xatol": 1e-8})
h_best = np.sqrt(ion_product(T25)*(uOH + uNa)/(uH - uNa))
base_best = ion_product(T25)/h_best - h_best
assert base_fit.fun < 1
assert abs(base_fit.fun - base_ratio) < 1e-7
assert abs(base_fit.x*1e-7/base_best - 1) < 0.01

# Carbon dioxide at equilibrium with air, using rough input values.
co2_pressure = 4.2e-4                     # atm
henry = (0.034, 0.012)                    # mol/(kg atm)
first_acid_constant = (4.5e-7, 5.0e-7)     # molality scale
air_resistivity = []
for T, kh, ka in zip((T25, T80), henry, first_acid_constant):
    product = ka*kh*co2_pressure
    solved = conductivity(T, acid_product=product)
    h = np.sqrt(ion_product(T) + product)
    formula = F*density(T)/1000*(
        h*mobility("H", T) + ion_product(T)/h*mobility("OH", T)
        + product/h*mobility("HCO3", T))
    assert abs(solved/formula - 1) < 1e-9
    air_resistivity.append(1/solved)
    assert air_resistivity[-1] < pure_resistivity(T)

# Limiting-law estimates of the neglected ion-atmosphere effects at 80 C.
relative_permittivity80, viscosity80 = 61.0, 3.55e-4  # 1, Pa s
permittivity = const.epsilon_0*relative_permittivity80
inverse_debye = np.sqrt(2*NA*e**2*c80*1e6/(permittivity*kB*T80))
coulomb = e**2*inverse_debye/(np.pi*permittivity*kB*T80)
activity_effect = coulomb/8
relaxation = coulomb/12*0.5/(1 + np.sqrt(0.5))
electrophoretic = 2*e*inverse_debye/(6*np.pi*viscosity80)*1e4/u80
mobility_effect = relaxation + electrophoretic
assert activity_effect < 0.01 and mobility_effect < 0.01
pkw_error = 0.02
pkw_effect = 10**(pkw_error/2) - 1

print(f"Inputs at 25 C: pKw {pKw25:.2f}; heat {heat25/1000:.1f} kJ/mol")
print(f"Heat capacity change: {heat_capacity:.0f} J/(mol K)")
print(f"Densities at 25, 80 C: {density25:.3f}, {density80:.3f} kg/L")
print("Mobilities at 25, 80 C, in 1e-3 cm2/(V s):")
for ion, values in ions.items():
    print(f"  {ion}: {values[0]*1e3:.2f}, {values[1]*1e3:.2f}")
for T in (T25, T80):
    celsius = const.convert_temperature(T, "Kelvin", "Celsius")
    K = ion_product(T)
    print(f"At {celsius:.0f} C ({T:.2f} K):")
    print(f"  Kw (molality scale): {K:.3e}; pKw: {-np.log10(K):.2f}")
    print(f"  neutral pH: {-np.log10(K)/2:.2f}")
    print(f"  each ion: {np.sqrt(K):.3e} mol/kg")
    print(f"  each ion: {density(T)*np.sqrt(K):.3e} mol/L")
    print(f"  mobility sum: {(mobility('H',T)+mobility('OH',T))*1e3:.2f}"
          " 1e-3 cm2/(V s)")
    print(f"  conductivity: {conductivity(T)*1e6:.4f} uS/cm")
    print(f"  resistivity: {pure_resistivity(T)/1e6:.2f} megohm cm")
    print(f"  coefficient: {100*temperature_coefficient(T):.2f} %/K")
for celsius in (40.0, 60.0):
    T = const.convert_temperature(celsius, "Celsius", "Kelvin")
    print(f"Pure at {celsius:.0f} C: {pure_resistivity(T)/1e6:.2f} megohm cm")
print(f"Resistivity ratio, 25 C / 80 C: {rho25/rho80:.2f}")
print(f"Ion concentration ratio, 80 C / 25 C: {c80/c25:.2f}")
print(f"Mobility sum ratio, 80 C / 25 C: {u80/u25:.2f}")
print(f"Only mobility changed: {only_mobility/1e6:.2f} megohm cm")
print(f"Only ion number changed: {only_number/1e6:.2f} megohm cm")
print(f"Ion count / formula, 25 and 80 C: {count_ratios[0]:.3f}, "
      f"{count_ratios[1]:.3f}")
print(f"NaCl molar mass: {salt_molar_mass:.2f} g/mol")
print(f"False NaCl inference: {false_salt*micrograms:.0f} ug/kg")
print(f"That salty water at 80 C: {salty_hot/1e6:.2f} megohm cm")
print(f"Trace NaCl tested: {trace_salt*micrograms:.0f} ug/kg")
print(f"Its resistivity drop at 25, 80 C: {100*drops[0]:.1f}, "
      f"{100*drops[1]:.1f} %")
print(f"1 K error at 80 C as NaCl: {thermal_salt*micrograms:.2f} ug/kg")
print(f"Best trace NaOH at 25 C: {base_best:.2e} mol/kg")
print(f"Resistivity gain from it: {100*(1/base_ratio-1):.2f} %")
print(f"CO2 pressure in air: {co2_pressure:.1e} atm")
print(f"CO2 Henry constants: {henry[0]:.3f}, {henry[1]:.3f} mol/(kg atm)")
print(f"CO2 acid constants: {first_acid_constant[0]:.1e}, "
      f"{first_acid_constant[1]:.1e}")
print(f"Air-equilibrated, 25 and 80 C: {air_resistivity[0]/1e6:.2f}, "
      f"{air_resistivity[1]/1e6:.2f} megohm cm")
print(f"80 C permittivity, viscosity: {relative_permittivity80:.0f}, "
      f"{viscosity80*1000:.3f} mPa s")
print(f"Activity effect at 80 C: {100*activity_effect:.3f} %")
print(f"Ion-atmosphere drag at 80 C: {100*mobility_effect:.3f} %")
print(f"pKw error {pkw_error:.2f} changes resistivity: "
      f"{100*pkw_effect:.1f} %")
print(f"80 C without heat capacity term: "
      f"{pure_resistivity(T80, dcp=0)/1e6:.2f} megohm cm")
print("all good")
```

Printed output:

```
Inputs at 25 C: pKw 14.00; heat 55.8 kJ/mol
Heat capacity change: -200 J/(mol K)
Densities at 25, 80 C: 0.997, 0.972 kg/L
Mobilities at 25, 80 C, in 1e-3 cm2/(V s):
  H: 3.62, 5.90
  OH: 2.06, 3.90
  Na: 0.52, 1.20
  Cl: 0.79, 1.70
  HCO3: 0.46, 1.10
At 25 C (298.15 K):
  Kw (molality scale): 1.000e-14; pKw: 14.00
  neutral pH: 7.00
  each ion: 1.000e-07 mol/kg
  each ion: 9.970e-08 mol/L
  mobility sum: 5.68 1e-3 cm2/(V s)
  conductivity: 0.0546 uS/cm
  resistivity: 18.30 megohm cm
  coefficient: -4.90 %/K
At 80 C (353.15 K):
  Kw (molality scale): 2.404e-13; pKw: 12.62
  neutral pH: 6.31
  each ion: 4.903e-07 mol/kg
  each ion: 4.765e-07 mol/L
  mobility sum: 9.80 1e-3 cm2/(V s)
  conductivity: 0.4506 uS/cm
  resistivity: 2.22 megohm cm
  coefficient: -2.96 %/K
Pure at 40 C: 9.22 megohm cm
Pure at 60 C: 4.24 megohm cm
Resistivity ratio, 25 C / 80 C: 8.25
Ion concentration ratio, 80 C / 25 C: 4.78
Mobility sum ratio, 80 C / 25 C: 1.73
Only mobility changed: 10.61 megohm cm
Only ion number changed: 3.83 megohm cm
Ion count / formula, 25 and 80 C: 0.996, 0.994
NaCl molar mass: 58.44 g/mol
False NaCl inference: 184 ug/kg
That salty water at 80 C: 0.77 megohm cm
Trace NaCl tested: 10 ug/kg
Its resistivity drop at 25, 80 C: 28.3, 9.4 %
1 K error at 80 C as NaCl: 2.89 ug/kg
Best trace NaOH at 25 C: 1.84e-08 mol/kg
Resistivity gain from it: 0.42 %
CO2 pressure in air: 4.2e-04 atm
CO2 Henry constants: 0.034, 0.012 mol/(kg atm)
CO2 acid constants: 4.5e-07, 5.0e-07
Air-equilibrated, 25 and 80 C: 1.00, 0.89 megohm cm
80 C permittivity, viscosity: 61, 0.355 mPa s
Activity effect at 80 C: 0.092 %
Ion-atmosphere drag at 80 C: 0.029 %
pKw error 0.02 changes resistivity: 2.3 %
80 C without heat capacity term: 1.89 megohm cm
all good
```
